# Why PBE Overbinds N2 and How Much Exact Exchange Corrects It: test program

```python
"""
Result under test: for N2, PBE overbinds because its exchange binds too much,
while exact exchange + PBE correlation underbinds; the hybrid
  E_xc(a) = E_x^PBE + a (E_x^exact - E_x^PBE) + E_c^PBE
has zero atomization error at a fraction a* between 0 and 1.
D = 2 E(N) - E(N2); binding part of a term X: B[X] = 2 X(N) - X(N2).
W_lambda = <V_ee>_lambda - U[n] is the adiabatic-connection integrand,
lambda the coupling strength at fixed density, U[n] the Hartree energy.
The reference is a composite CCSD(T) estimate, not experiment.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, dft, cc, mp, mcscf, symm

KCAL = (constants.physical_constants["Hartree energy"][0]
        * constants.N_A / (1000 * constants.calorie))
BOND = 1.10      # angstrom, N2
BOND_H2 = 0.74   # angstrom


def nitrogen(basis):
    return gto.M(atom="N 0 0 0", basis=basis, spin=3, verbose=0)


def dinitrogen(basis, symmetry=False):
    return gto.M(atom=f"N 0 0 {-BOND/2}; N 0 0 {BOND/2}", basis=basis,
                 symmetry=symmetry, verbose=0)


def binding(atom_value, molecule_value):
    return (2 * atom_value - molecule_value) * KCAL


def spin_matrices(dm):
    dm = np.array(dm)
    return dm if dm.ndim == 3 else np.array([dm / 2, dm / 2])


# ---- Two-site model: exact adiabatic connection by diagonalization ----
hop, repulsion = 1.0, 4.0


def dimer(lam):
    """Ground energy and probability that both electrons share a site."""
    h = np.diag([lam * repulsion, 0.0, 0.0, lam * repulsion])
    for i, j in ((0, 1), (0, 2), (1, 3), (2, 3)):
        h[i, j] = h[j, i] = -hop
    e, v = np.linalg.eigh(h)
    return e[0], v[0, 0]**2 + v[3, 0]**2


def dimer_w(lam):
    return repulsion * dimer(lam)[1] - repulsion


for lam in (0.0, 0.3, 1.0, 5.0):
    root = np.sqrt((lam * repulsion)**2 + 16 * hop**2)
    formula = -repulsion / 2 * (1 + lam * repulsion / root)
    assert abs(dimer_w(lam) - formula) < 1e-10
dimer_xc = quad(dimer_w, 0, 1)[0]
assert abs(dimer(0)[0] + repulsion + dimer_xc - dimer(1)[0]) < 1e-8


# ---- Coupling scaling: two electrons in a harmonic well ----
def relative_energy(coupling, omega):
    """Lowest s-state energy of the relative motion, on a fixed grid."""
    step = 0.0025
    r = step * np.arange(1, 6000)
    diagonal = 2 / step**2 + omega**2 * r**2 / 4 + coupling / r
    off = -np.ones(len(r) - 1) / step**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


well_direct = relative_energy(0.5, 0.5)
well_scaled = 0.25 * relative_energy(1.0, 2.0)
assert abs(well_direct - well_scaled) < 1e-4


# ---- PBE pieces on a given density, with uniform density scaling ----
def pbe_parts(mol, dms):
    """PBE exchange, correlation, and integrand at full coupling."""
    grids = dft.gen_grid.Grids(mol)
    grids.build()
    ao = dft.numint.eval_ao(mol, grids.coords, deriv=1)
    rho = [dft.numint.eval_rho(mol, ao, d, xctype="GGA") for d in dms]
    total = rho[0][0] + rho[1][0]

    def energy(code, gamma):
        factor = np.array([gamma**3] + [gamma**4] * 3)[:, None]
        scaled = tuple(r * factor for r in rho)
        eps = dft.libxc.eval_xc(code, scaled, spin=1, deriv=0)[0]
        return float(grids.weights @ (total * eps))

    ex, ec = energy("PBE,", 1.0), energy(",PBE", 1.0)
    low, high = 0.99, 1.01
    wc = (high**2 * energy(",PBE", 1 / high)
          - low**2 * energy(",PBE", 1 / low)) / (high - low)
    return ex, ec, ex + wc


# ---- Coupled-cluster data ----
def coupled_cluster(mol, frozen, want_pairs=False):
    mf = (scf.UHF(mol) if mol.spin else scf.RHF(mol)).run(conv_tol=1e-10)
    solver = cc.CCSD(mf, frozen=frozen)
    solver.kernel()
    assert mf.converged and solver.converged
    out = {"hf": mf.e_tot, "mp2": float(solver.emp2),
           "ccsd": float(solver.e_corr)}
    out["ccsdt"] = out["ccsd"] + float(solver.ccsd_t())
    if want_pairs:
        dms = spin_matrices(solver.make_rdm1(ao_repr=True))
        dm = dms[0] + dms[1]
        one_body = np.sum(mf.get_hcore() * dm)
        hartree = 0.5 * np.sum(scf.hf.get_jk(mol, dm)[0] * dm)
        out["w1"] = solver.e_tot - one_body - mol.energy_nuc() - hartree
        out["w1_pbe"] = pbe_parts(mol, dms)[2]
    return out


atom_dz = coupled_cluster(nitrogen("cc-pvdz"), 1)
mol_dz = coupled_cluster(dinitrogen("cc-pvdz"), 2)
atom_tz = coupled_cluster(nitrogen("cc-pvtz"), 1, True)
mol_tz = coupled_cluster(dinitrogen("cc-pvtz"), 2, True)
b_dz = {k: binding(atom_dz[k], mol_dz[k]) for k in atom_dz}
b_tz = {k: binding(atom_tz[k], mol_tz[k]) for k in atom_tz}
step_cc = b_tz["ccsdt"] - b_dz["ccsdt"]
step_mp2 = b_tz["mp2"] - b_dz["mp2"]
assert abs(step_cc - step_mp2) < 6.0

# Quadruple-zeta HF and MP2; density fitting for the molecule saves time
atom_q, mol_q = nitrogen("cc-pvqz"), dinitrogen("cc-pvqz")
hf_atom_q = scf.UHF(atom_q).run()
hf_mol_q = scf.RHF(mol_q).density_fit().run()
mp2_atom_q = float(mp.MP2(hf_atom_q, frozen=1).kernel()[0])
mp2_mol_q = float(mp.MP2(hf_mol_q, frozen=2).kernel()[0])
d_hf = binding(hf_atom_q.e_tot, hf_mol_q.e_tot)
mp2_q = binding(mp2_atom_q, mp2_mol_q)
mp2_limit = (4**3 * mp2_q - 3**3 * b_tz["mp2"]) / (4**3 - 3**3)
basis_correction = mp2_limit - b_tz["mp2"]
corr_ref = b_tz["ccsdt"] + basis_correction
d_ref = d_hf + corr_ref

# ---- Near-degeneracy correlation: six electrons in six 2p orbitals ----
mol_s = dinitrogen("cc-pvtz", "D2h")
hf_s = scf.RHF(mol_s).run()
labels = np.array(symm.label_orb_symm(mol_s, mol_s.irrep_name,
                                      mol_s.symm_orb, hf_s.mo_coeff))
active = [int(np.where(labels == name)[0][k]) for name, k in
          (("Ag", 2), ("B1u", 2), ("B2u", 0), ("B3u", 0),
           ("B2g", 0), ("B3g", 0))]
cas = mcscf.CASSCF(hf_s, 6, 6)
cas.kernel(cas.sort_mo(sorted(active), base=0))
assert cas.converged
static_gain = (hf_s.e_tot - cas.e_tot) * KCAL
assert static_gain > 0.5 * corr_ref

# ---- Self-consistent hybrids ----
ks_atom = dft.UKS(nitrogen("def2-tzvpp"))
ks_mol = dft.RKS(dinitrogen("def2-tzvpp"))
last_density = {}


def hybrid_d(a):
    energies = []
    for name, mf in (("atom", ks_atom), ("molecule", ks_mol)):
        mf.xc = f"{a:.8f}*HF + {1-a:.8f}*PBE, PBE"
        mf.conv_tol = 1e-9
        mf.kernel(dm0=last_density.get(name))
        assert mf.converged
        last_density[name] = np.array(mf.make_rdm1())
        energies.append(mf.e_tot)
    return binding(*energies)


d_pbe = hybrid_d(0.0)
parts, exact_x = [], []
for mf in (ks_atom, ks_mol):
    dms = spin_matrices(mf.make_rdm1())
    parts.append(pbe_parts(mf.mol, dms))
    assert abs(sum(parts[-1][:2]) - mf.scf_summary["exc"]) < 2e-5
    k = scf.hf.get_jk(mf.mol, dms)[1]
    exact_x.append(-0.5 * np.sum(k * dms))
bx_pbe = binding(parts[0][0], parts[1][0])
bc_pbe = binding(parts[0][1], parts[1][1])
bx_exact = binding(*exact_x)
excess_x = bx_pbe - bx_exact
deficit_c = corr_ref - bc_pbe
orbital_term = d_hf - (d_pbe - bx_pbe - bc_pbe + bx_exact)
assert excess_x > deficit_c > 0
assert abs(orbital_term) < excess_x / 3

# Slope at zero mixing: self-consistent difference against exchange gap
small = 0.02
slope = (hybrid_d(small) - d_pbe) / small
assert abs(slope + excess_x) < 0.01 * excess_x + 0.3

# Zero crossing by the secant method
a_linear = (d_pbe - d_ref) / excess_x
a_old, f_old = 0.0, d_pbe - d_ref
a_star, f_star = a_linear, hybrid_d(a_linear) - d_ref
for _ in range(3):
    if abs(f_star) < 0.005:
        break
    a_new = a_star - f_star * (a_star - a_old) / (f_star - f_old)
    a_old, f_old = a_star, f_star
    a_star, f_star = a_new, hybrid_d(a_new) - d_ref
assert abs(f_star) < 0.01 and 0 < a_star < 1
d_quarter = hybrid_d(0.25)
d_full = hybrid_d(1.0)
assert d_pbe > d_ref > d_full

# Model integrand: area of the correction equals the mixing fraction
power = 1 / a_star
area = quad(lambda lam: (1 - lam)**(power - 1), 0, 1)[0]
assert abs(area - a_star) < 1e-7

# PBE integrand at full coupling minus the CCSD/cc-pVTZ one; the difference
# also contains the missing triples and the basis error of CCSD
error_full = b_tz["w1_pbe"] - b_tz["w1"]
assert abs(error_full) < excess_x

# Basis check for PBE
pbe_atom_q = dft.UKS(atom_q, xc="PBE").run(conv_tol=1e-7)
pbe_mol_q = dft.RKS(mol_q, xc="PBE").density_fit()
pbe_mol_q.conv_tol = 1e-7
pbe_mol_q.kernel(dm0=np.array(hf_mol_q.make_rdm1()))
assert pbe_atom_q.converged and pbe_mol_q.converged
d_pbe_q = binding(pbe_atom_q.e_tot, pbe_mol_q.e_tot)
assert abs(d_pbe_q - d_pbe) < 4.0

# ---- Counterexample: H2, where CCSD is full CI; exact atom is -1/2 ----
h2 = f"H 0 0 0; H 0 0 {BOND_H2}"
h2_cc = cc.CCSD(scf.RHF(gto.M(atom=h2, basis="cc-pvtz",
                              verbose=0)).run()).run()
d_h2_bound = (-1.0 - h2_cc.e_tot) * KCAL
h2_pbe = dft.RKS(gto.M(atom=h2, basis="def2-tzvpp", verbose=0),
                 xc="PBE").run()
h_pbe = dft.UKS(gto.M(atom="H 0 0 0", basis="def2-tzvpp", spin=1,
                      verbose=0), xc="PBE").run()
d_h2_pbe = binding(h_pbe.e_tot, h2_pbe.e_tot)
assert d_h2_pbe < d_h2_bound


def show(label, value, unit="kcal/mol", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("N2 bond length", BOND, "angstrom")
show("Dimer hopping t", hop, "(energy unit)")
show("Dimer repulsion U", repulsion, "(energy unit)")
for lam in (0.0, 0.5, 1.0):
    show(f"Dimer W at lambda={lam}", dimer_w(lam), "(energy unit)", 4)
    show(f"Dimer hole on own site, lambda={lam}",
         1 - dimer(lam)[1], "electron", 4)
show("Dimer E_xc from integral", dimer_xc, "(energy unit)", 4)
show("Well energy, coupling 0.5, direct", well_direct, "hartree", 5)
show("Well energy, coupling 0.5, scaled", well_scaled, "hartree", 5)
show("D HF/cc-pVQZ", d_hf)
show("CCSD(T)/cc-pVTZ correlation binding", b_tz["ccsdt"])
show("CCSD/cc-pVTZ correlation binding", b_tz["ccsd"])
show("MP2 correction, TZ to basis limit", basis_correction)
show("DZ to TZ step, CCSD(T) correlation", step_cc)
show("DZ to TZ step, MP2 correlation", step_mp2)
show("Reference correlation binding", corr_ref)
show("Reference D", d_ref)
show("CASSCF(6,6) gain over HF in N2", static_gain)
show("B[E_x] PBE", bx_pbe)
show("B[E_x] exact, PBE orbitals", bx_exact)
show("Exchange excess of PBE (lambda=0 error)", excess_x)
show("B[E_c] PBE", bc_pbe)
show("Correlation deficit of PBE", deficit_c)
show("Orbital term", orbital_term)
show("B[W] at lambda=1, PBE on CCSD density", b_tz["w1_pbe"])
show("B[W] at lambda=1, CCSD/cc-pVTZ", b_tz["w1"])
show("B[W] at lambda=1, PBE minus CCSD/cc-pVTZ", error_full)
show("Slope dD/da near a=0, self-consistent", slope)
show("D at a=0 (PBE)", d_pbe)
show("Error at a=0", d_pbe - d_ref)
show("D at a=0.25", d_quarter)
show("Error at a=0.25", d_quarter - d_ref)
show("D at a=1 (exact exchange + PBE correlation)", d_full)
show("Error at a=1", d_full - d_ref)
show("Straight-line D at a=1", d_pbe - excess_x)
show("Linear estimate of a*", a_linear, "(fraction)", 4)
show("Self-consistent a*", a_star, "(fraction)", 4)
show("Residual error at a*", f_star, digits=4)
show("Model power n = 1/a*", power, "(number)")
show("Shift of a* if reference D rises by 1 kcal/mol",
     -1 / excess_x, "(fraction)", 4)
show("D PBE/cc-pVQZ", d_pbe_q)
show("Estimated shift of a* from PBE basis change",
     (d_pbe_q - d_pbe) / excess_x, "(fraction)", 4)
show("H2 bond length", BOND_H2, "angstrom")
show("H2 D, PBE", d_h2_pbe)
show("H2 D, lower bound from full CI", d_h2_bound)
print("all good")
```

Output:

```
N2 bond length: 1.10 angstrom
Dimer hopping t: 1.00 (energy unit)
Dimer repulsion U: 4.00 (energy unit)
Dimer W at lambda=0.0: -2.0000 (energy unit)
Dimer hole on own site, lambda=0.0: 0.5000 electron
Dimer W at lambda=0.5: -2.8944 (energy unit)
Dimer hole on own site, lambda=0.5: 0.7236 electron
Dimer W at lambda=1.0: -3.4142 (energy unit)
Dimer hole on own site, lambda=1.0: 0.8536 electron
Dimer E_xc from integral: -2.8284 (energy unit)
Well energy, coupling 0.5, direct: 1.01447 hartree
Well energy, coupling 0.5, scaled: 1.01447 hartree
D HF/cc-pVQZ: 114.93 kcal/mol
CCSD(T)/cc-pVTZ correlation binding: 102.19 kcal/mol
CCSD/cc-pVTZ correlation binding: 93.39 kcal/mol
MP2 correction, TZ to basis limit: 9.80 kcal/mol
DZ to TZ step, CCSD(T) correlation: 9.98 kcal/mol
DZ to TZ step, MP2 correlation: 10.63 kcal/mol
Reference correlation binding: 111.99 kcal/mol
Reference D: 226.92 kcal/mol
CASSCF(6,6) gain over HF in N2: 85.59 kcal/mol
B[E_x] PBE: 36.60 kcal/mol
B[E_x] exact, PBE orbitals: -38.29 kcal/mol
Exchange excess of PBE (lambda=0 error): 74.90 kcal/mol
B[E_c] PBE: 58.98 kcal/mol
Correlation deficit of PBE: 53.01 kcal/mol
Orbital term: 5.53 kcal/mol
B[W] at lambda=1, PBE on CCSD density: 126.10 kcal/mol
B[W] at lambda=1, CCSD/cc-pVTZ: 89.71 kcal/mol
B[W] at lambda=1, PBE minus CCSD/cc-pVTZ: 36.39 kcal/mol
Slope dD/da near a=0, self-consistent: -74.80 kcal/mol
D at a=0 (PBE): 243.28 kcal/mol
Error at a=0: 16.36 kcal/mol
D at a=0.25: 224.86 kcal/mol
Error at a=0.25: -2.05 kcal/mol
D at a=1 (exact exchange + PBE correlation): 173.12 kcal/mol
Error at a=1: -53.80 kcal/mol
Straight-line D at a=1: 168.38 kcal/mol
Linear estimate of a*: 0.2185 (fraction)
Self-consistent a*: 0.2217 (fraction)
Residual error at a*: 0.0035 kcal/mol
Model power n = 1/a*: 4.51 (number)
Shift of a* if reference D rises by 1 kcal/mol: -0.0134 (fraction)
D PBE/cc-pVQZ: 243.85 kcal/mol
Estimated shift of a* from PBE basis change: 0.0076 (fraction)
H2 bond length: 0.74 angstrom
H2 D, PBE: 104.70 kcal/mol
H2 D, lower bound from full CI: 108.14 kcal/mol
all good
```
